# Peak self-heating of a pulsed transistor with one thermal pole

## Problem

The channel of a power transistor is warmer than its base by $\theta(t)$. When a constant power $P$ is switched on at $t=0$ in a cold device, the rise is $PZ(t)$, with the single-pole thermal impedance

$$Z(t)=R\left(1-e^{-t/\tau}\right).$$

Here $R$ is the thermal resistance in K/W and $\tau$ the thermal time constant. The power is now pulsed: it is $P$ for a time $\tau/2$, then zero for $\tau/2$, and so on.

(a) After many pulses, what fraction of the continuous-power rise does the peak rise reach?

(b) What are the rises in kelvin for a GaAs radio-frequency transistor that dissipates 10 W during the pulse?

(c) How far do the effects missing from a single pole move the fraction?

"Continuous-power rise" means $\theta_c=PR$, the final rise with the same $P$ held on. In (a), $R$, $\tau$, $P$ and the base temperature are constant, and the pulses are rectangular.

## First estimate by scaling

The impedance is that of a heat capacity $\tau/R$ cooled through a resistance $R$:

$$\tau\frac{d\theta}{dt}=RP(t)-\theta. \tag{1}$$

Indeed, with constant $P$ and $\theta(0)=0$ its solution is $PR(1-e^{-t/\tau})$. Equation (1) is linear and a pulse train is a sum of steps up and down, so (1) also gives the response to the train.

Integrate (1) over one period $T$ of the settled cycle. The left side vanishes because $\theta$ returns to its starting value. The power is on for half the period, so

$$0=\frac{PRT}{2}-\int_0^T\theta\,dt,\qquad \bar\theta=\frac{\theta_c}{2}.$$

For the ripple about this mean, replace $\theta$ on the right of (1) by $\theta_c/2$. During the pulse the slope is then $(\theta_c-\theta_c/2)/\tau=\theta_c/(2\tau)$, and in a time $\tau/2$ the temperature climbs by $\theta_c/4$. If half of this climb lies above the mean,

$$\theta_{\rm peak}\approx\theta_c\left(\frac12+\frac18\right)=0.625\,\theta_c .$$

The estimate treats the exponentials as straight lines and assumes a ripple centred on the mean.

## Exact solution

Let the pulse last $a$ and the period be $T$. Call the rise at the start of a settled pulse $\theta_{\min}$. With the power on, (1) gives

$$\theta(t)=\theta_c+(\theta_{\min}-\theta_c)e^{-t/\tau}.$$

Since $\theta_{\min}<\theta_c$, this increases throughout the pulse. With the power off, $\theta$ decays. The maximum is therefore at the end of the pulse:

$$\theta_{\rm peak}=\theta_c(1-e^{-a/\tau})+\theta_{\min}e^{-a/\tau}.$$

The off time is $T-a$, so $\theta_{\min}=\theta_{\rm peak}e^{-(T-a)/\tau}$. Substitution makes the two exponents add to $-T/\tau$:

$$\theta_{\rm peak}=\theta_c(1-e^{-a/\tau})+\theta_{\rm peak}e^{-T/\tau},$$

$$\frac{\theta_{\rm peak}}{\theta_c}=\frac{1-e^{-a/\tau}}{1-e^{-T/\tau}}. \tag{2}$$

Now set $a=\tau/2$, $T=\tau$ and $x=e^{-1/2}=0.6065$. The denominator is $1-x^2=(1-x)(1+x)$, and the factor $1-x$ cancels:

$$\boxed{\frac{\theta_{\rm peak}}{\theta_c}=\frac{1}{1+e^{-1/2}}=0.622}$$

The peak is 62 percent of the continuous-power rise. The minimum is $x\theta_{\rm peak}=0.378\,\theta_c$. Peak and minimum add to $\theta_c$, because $(1+x)/(1+x)=1$, so the ripple is indeed centred on the mean. Relative to the rise at the average power, $\theta_c/2$, the peak is larger by a factor of 1.245.

The cycle takes a few pulses to settle. If $\theta_N$ is the $N$-th peak from a cold start, one period of cooling and heating gives

$$\theta_N=\theta_c(1-x)+x^2\theta_{N-1},\qquad \theta_0=0.$$

Subtracting the same relation for the settled peak leaves $\theta_N-\theta_{\rm peak}=e^{-1}(\theta_{N-1}-\theta_{\rm peak})$. Hence $\theta_N=(1-e^{-N})\theta_{\rm peak}$. The first four peaks are 0.393, 0.538, 0.591 and 0.611 of $\theta_c$, and the fifth is within 1 percent of the settled peak.

## Comparison of the two

The estimate 0.625 exceeds the exact 0.622 by 0.4 percent of the latter. To see why it is so close, keep half duty, $a=T/2$, but let $T$ vary. The same cancellation in (2) gives

$$\frac{\theta_{\rm peak}}{\theta_c}=\frac{1}{1+e^{-T/(2\tau)}}. \tag{3}$$

Put $v=T/(4\tau)$ and multiply top and bottom by $e^{v}$:

$$\frac{e^v}{e^v+e^{-v}}=\frac{\cosh v+\sinh v}{2\cosh v}=\frac12+\frac12\tanh v .$$

With $\tanh v=v-v^3/3+\dots$ this becomes

$$\frac{\theta_{\rm peak}}{\theta_c}=\frac12+\frac{T}{8\tau}-\frac{T^3}{384\,\tau^3}+\dots$$

The first two terms are the scaling estimate. There is no quadratic term, and at $T=\tau$ the cubic one is only $0.0026$.

For $T=0.1\tau$ the fraction is 0.5125: the device responds almost to the average power. For $T=10\tau$ it is 0.9933, since each pulse nearly reaches the continuous rise. There the straight-line estimate gives 1.75, which is impossible.

## The GaAs transistor

Fifty gate fingers, each 0.4 mm long and 20 µm apart, dissipate 0.5 W/mm, which makes $P=10$ W over $A=0.40$ mm². The substrate is $L=100$ µm thick and its base is at $T_0=350$ K. A rough conductivity of 0.45 W/(cm K) at 300 K, falling as $T^{-1.2}$, gives $k=0.374$ W/(cm K) at the base. The heat capacity per volume is taken as $c=1.8$ J/(cm³ K).

For heat flowing straight down,

$$R=\frac{L}{kA}=\frac{0.010}{0.374\times0.0040}=6.68\ \text{K/W}.$$

The time constant is that of the slowest thermal mode. With no heat input at the top, $z=0$, and a fixed temperature at $z=L$, this mode is $\cos(\pi z/2L)$. The heat equation $c\,\partial_t\theta=k\,\partial_z^2\theta$ makes it decay at the rate $(k/c)(\pi/2L)^2$, so

$$\tau=\frac{4L^2c}{\pi^2k}=\frac{4\times(0.010)^2\times1.8}{\pi^2\times0.374}\ \text{s}=195\ \mu\text{s}.$$

The pulses last 97.5 µs. The continuous rise is $\theta_c=66.8$ K, the settled peak $0.622\times66.8=41.6$ K and the minimum 25.2 K. In this single-pole model the peak temperature is about 392 K; the effects treated below raise it on balance, although two of them, the falling power and the sideways spreading, lower it.

## What one pole leaves out

**Faster modes of the slab.** The steady profile $\theta_c(1-z/L)$ is a sum of modes $\cos(m\pi z/2L)$ with $m=1,3,5,\dots$ Writing $\lambda=m\pi/2L$, so that $\cos\lambda L=0$, the weight of each mode is

$$w_m=\frac{2}{L^2}\int_0^L(L-z)\cos\lambda z\,dz=\frac{2}{L^2\lambda^2}=\frac{8}{\pi^2m^2}.$$

After switch-on from cold, the surface rise is $\theta_c$ minus these modes, each decaying with time constant $\tau/m^2$. The weights sum to 1 because the rise starts at zero. Each mode is thus a pole, and (3) applies to it:

$$\frac{\theta_{\rm peak}}{\theta_c}=\sum_{m\ \rm odd}\frac{8}{\pi^2m^2}\,\frac{1}{1+e^{-m^2/2}}=0.693 .$$

The slowest mode has weight 0.81 and fraction 0.622; the others follow the pulse almost fully. The peak becomes 46.3 K, and a direct numerical solution of the heat equation also gives 46.3 K.

**Crowding at the fingers.** Let each finger release $Q'=0.5$ W/mm evenly over a width $w=0.5$ µm, with pitch $s=20$ µm. The surface flux is its mean $Q'/s$ plus harmonics $\cos(\kappa_nx)$, $\kappa_n=2\pi n/s$, of amplitude $q_n=(2Q'/s)\sin(n\beta)/(n\beta)$, where $\beta=\pi w/s$. In the slab a harmonic varies as $\sinh\kappa_n(L-z)$, which vanishes at the base. Matching its flux at the top gives a surface amplitude $q_n\tanh(\kappa_nL)/(k\kappa_n)$. At the finger centre the harmonics add up to

$$\Delta\theta=\frac{Q'}{\pi k}\sum_{n\ge1}\frac{\sin(n\beta)}{n^2\beta}\tanh(\kappa_nL)=15.1\ \text{K}.$$

These harmonics decay with time constants no longer than $c/(k\kappa_1^2)=0.49$ µs, so this part reaches its full value in every pulse.

**A slow package.** So far the base of the substrate was held at 350 K. Now let the mount below the package be held at 350 K instead, and count all rises from there. A rough extra 1.5 K/W with a time constant of 50 ms adds 15.0 K under continuous power but, by (3), 7.5 K when pulsed. This time constant spans about 256 periods, so the package part takes hundreds of pulses to settle. Adding the three linear parts,

$$\frac{46.3+15.1+7.5}{66.8+15.1+15.0}=\frac{68.9}{96.9}=0.71 .$$

**Conductivity that falls with temperature.** In the steady slab the flux $q=P/A$ satisfies $\int k\,dT=qL$ between base and surface. With $k\propto T^{-p}$, $p=1.2$, and $qL/k(T_0)=\theta_c$, integration gives

$$T_s=T_0\left[1+(1-p)\frac{\theta_c}{T_0}\right]^{1/(1-p)},$$

a continuous rise $T_s-T_0=75.2$ K. The numerical solution of the pulsed slab peaks at 49.4 K. The fraction falls from 0.69 to 0.66, because the continuous rise grows by a larger factor than the pulsed peak.

**Power that falls with temperature.** Suppose the power during the pulse is $P(1-\gamma\theta)$, with $\gamma=0.1$ percent per kelvin. For the single pole, (1) becomes $\tau\dot\theta=\theta_c-(1+b)\theta$ with $b=\gamma\theta_c=0.067$. The continuous rise is now $\theta_c/(1+b)$, and the on-phase decay factor is $y=e^{-(1+b)/2}$. The off phase is unchanged, so the periodic condition gives the fraction $(1-y)/(1-ye^{-1/2})=0.642$. Both rises drop, to about 63 K continuous and 40 K at the peak.

**Sideways spreading.** Treat the active area as a long strip of half-width $h=0.2$ mm on a wider die. Within the strip, a slab mode of straight-down amplitude $A_m$ has the sideways profile $A_m-B\cosh\lambda x$; outside it is $Ce^{-\lambda(|x|-h)}$. Equal values and slopes at $x=h$ require $A_m-B\cosh\lambda h=C$ and $B\sinh\lambda h=C$. Adding the hyperbolic terms gives $Be^{\lambda h}=A_m$, so the centre loses a fraction $e^{-\lambda h}$ of each mode. Weighted by $w_m$, the loss is 3.5 percent of the continuous slab rise. This loss is the rise that heating the surface outside the strip would have added, so at the pulsed peak it lies between zero and its continuous value. The slab fraction therefore lies between $(0.693-0.035)/0.965=0.68$ and $0.693/0.965=0.72$.

## Beside a real device

The substrate thickness, finger pitch and power density are rough typical values for a GaAs power transistor, and none is meant to be extreme. The assumption that such a device breaks most clearly is the single time constant: its fingers respond in under a microsecond, its substrate in about 200 microseconds and its package in tens of milliseconds. In the linear model that moves the fraction from 0.62 to 0.71. Using 0.62 with the linear continuous rise of 96.9 K would predict a peak of 60 K instead of 68.9 K, an underestimate of about 9 K. At fixed power and without sideways spreading the linear sum is itself too low, because the GaAs conducts less well as it warms. With the falling conductivity included in the slab and at the fingers, and the base warmed by the package, the continuous rise becomes about 115 K and the pulsed peak about 77 K, a fraction of about 0.67. These rises correspond to channel temperatures near 190 °C and 154 °C, at or above the roughly 150 to 175 °C for which GaAs transistors are usually rated, so the continuous case is a reference and not an operating point. If the power also falls by 0.1 percent per kelvin, the rises drop to about 101 K and 71 K, a fraction of about 0.70. Sideways spreading removes roughly another 2 K and 1 K, which brings both rises back close to the linear sum. The figure of 62 percent can therefore be relied on where one pole carries nearly all of the thermal resistance, the power is on for half of each period, the period equals the time constant, and $R$ and $P$ hardly change with temperature. For a single pole with another pulse length or period, (2) gives the fraction. The remaining numerical values are in the output below.

## Computed values

```
exp(-1/2) = 0.6065, exp(-1) = 0.3679
1-exp(-1/2) = 0.3935, 1-exp(-1) = 0.6321
Peak / continuous rise, formula: 0.62246
Peak / continuous rise, integrated: 0.62246
Minimum / continuous rise: 0.37754
Mean / continuous rise: 0.50000
Peak / rise at average power: 1.2449
First four peaks / continuous rise: [0.3935 0.5382 0.5915 0.6111]
Pulses until peak is within 1 percent: 5
Half duty, period 0.1 tau: ratio 0.5125
Half duty, period 10 tau: ratio 0.9933
GaAs example, rough inputs:
Fingers: 50, length 0.4 mm
Finger pitch 20 um, heated width 0.5 um
Power per finger length: 0.5 W/mm
Substrate thickness 100 um, base 350 K
Conductivity at 300 K: 0.45 W/(cm K), exponent 1.2
Conductivity at base: 0.374 W/(cm K)
Heat capacity: 1.8 J/(cm3 K)
Active area: 0.40 mm2, pulse power 10.0 W
Thermal resistance: 6.68 K/W
Time constant and period: 195.1 us
Pulse length: 97.5 us
Single pole, continuous rise: 66.8 K
Single pole, peak rise: 41.6 K
Single pole, minimum rise: 25.2 K
Single pole, peak temperature: 391.6 K
Neglected effects:
Slab modes: ratio 0.6930, peak 46.3 K
Slab by finite volumes: peak 46.3 K
k(T) slab: continuous 75.2 K, peak 49.4 K
k(T) slab: ratio 0.6565
k(T) peak shift, 40 to 80 cells: -0.0031 K
Finger crowding: extra rise 15.1 K
Finger crowding: time constant 0.49 us
Sideways spreading lowers centre rise by 3.5 percent
Package input: 1.5 K/W, 50 ms
Package: continuous 15.0 K, pulsed 7.51 K
Slab+finger+package: continuous 96.9 K
Slab+finger+package: pulsed peak 68.9 K
Slab+finger+package: ratio 0.711
Power drop input: 0.1 percent per K
Single pole with power drop: ratio 0.6417
With power drop: continuous 62.7 K
With power drop: peak 40.2 K
```
